# Can slow adiabatic plate driving make ferroelectric writing lossless?: verification in Python

```python
"""
Result under test: a ferroelectric capacitor with a rate-independent square loop
dissipates 4*Qr*Vc per full saturating cycle, however slowly it is driven.
Slow driving removes only the loss in the series resistance.

Symbols: Qr remanent charge, Vc coercive voltage, C linear capacitance,
R series resistance, Vm peak source voltage, T cycle time of a triangular drive,
s = 4 Vm / T ramp rate, tau = R C.
Film parameters are rough typical values for thin Hf0.5Zr0.5O2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

FJ = 1e-15

# ---------- memory cell, SI units ----------
thickness = 10e-9
area = 0.1e-12
Pr = 20e-2              # 20 uC/cm2 in C/m2
Ec = 1e8                # 1 MV/cm in V/m
eps_r = 30.0
R = 10e3
Vm = 2.5
Qr = Pr * area
Vc = Ec * thickness
C = const.epsilon_0 * eps_r * area / thickness
tau = R * C
floor = 4 * Qr * Vc


def supply_work(period, dt, remanent, abrupt=False):
    """Net source work in the second cycle, by time stepping the circuit."""
    n = int(round(period / 2 / dt))
    h = period / 2 / n
    k_pinned = h / R
    k_free = k_pinned / (1 + h / (2 * tau))
    v, q = -Vm, -remanent
    work = 0.0
    for cycle in range(2):
        work = 0.0
        for sign in (1.0, -1.0):
            for j in range(n):
                src = sign * (Vm if abrupt else Vm * (2 * (j + 0.5) / n - 1))
                dq_total = (src - v) * k_free
                v_new = v + dq_total / C
                if v_new > Vc and q < remanent:
                    side = 1.0
                elif v_new < -Vc and q > -remanent:
                    side = -1.0
                else:
                    v = v_new
                    work += src * dq_total
                    continue
                pinned = side * Vc
                dq_total = (src - pinned) * k_pinned
                q += dq_total - C * (pinned - v)
                v = pinned
                if side * q > remanent:
                    v += (q - side * remanent) / C
                    q = side * remanent
                work += src * dq_total
    return work


def resistor_loss(period):
    """Derived resistor loss per cycle for the triangular drive."""
    s = 4 * Vm / period
    u0 = s * tau
    u1 = np.sqrt(u0**2 + 4 * Qr * R * s)
    rise = u1 - u0
    half = (u0**2 * (period / 2 - rise / s - 2 * tau)
            + (u1**3 - u0**3) / (3 * s)
            + 2 * u0 * rise * tau + rise**2 * tau / 2) / R
    return 2 * half


def leading_resistor_loss(period):
    return 16 / 3 * Qr**1.5 * np.sqrt(R * 4 * Vm / period)


# ---------- circuit tests ----------
periods = np.array([1e-8, 1e-7, 1e-6])
steps = [0.25e-12, 0.5e-12, 1e-12]
works = np.array([supply_work(p, h, Qr) for p, h in zip(periods, steps)])
for p, w in zip(periods, works):
    assert abs(w - floor - resistor_loss(p)) < 0.01 * resistor_loss(p)
assert abs(leading_resistor_loss(1e-6) / (works[2] - floor) - 1) < 0.03

# infinite-time limit of the simulated work, from powers 0, -1/2, -1 of T
scaled = periods / periods[0]
matrix = np.column_stack([np.ones(3), scaled**-0.5, scaled**-1.0])
extrapolated = np.linalg.solve(matrix, works)[0]
assert abs(extrapolated / floor - 1) < 0.005

linear_sim = supply_work(1e-7, 0.5e-12, 0.0)


def linear_loss(period):
    s = 4 * Vm / period
    return 2 * C**2 * s**2 * R * (period / 2 - 2 * tau)


assert abs(linear_sim / linear_loss(1e-7) - 1) < 0.01

abrupt_sim = supply_work(1e-8, 0.25e-12, Qr, abrupt=True)
abrupt_formula = 4 * C * Vm**2 + 4 * Qr * Vm
assert abs(abrupt_sim / abrupt_formula - 1) < 1e-3


# ---------- why a slow voltage ramp does not give slow internal motion ----------
def well_cycle(rate, double_well):
    """Loss per cycle and peak speed at solver steps, x' = v - U'(x), v from -1 to 1."""
    def slope(x):
        return x**3 - x if double_well else x

    def rhs(t, y):
        speed = -1 + rate * t - slope(y[0])
        return [speed, speed**2]

    start = brentq(lambda x: slope(x) + 1, -2, -0.9)
    sol = solve_ivp(rhs, (0, 2 / rate), [start, 0.0], method="LSODA",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    speeds = -1 + rate * sol.t - slope(sol.y[0])
    return 2 * sol.y[1, -1], speeds.max()


rates = (1e-3, 1e-5)
double = [well_cycle(r, True) for r in rates]
single = [well_cycle(r, False) for r in rates]
fold = 2 / (3 * np.sqrt(3))
assert abs(double[1][0] - 1.5) < 0.01
assert abs(double[1][1] / (2 * fold) - 1) < 0.02
assert abs(double[0][1] / double[1][1] - 1) < 0.1
for r, result in zip(rates, single):
    assert abs(result[0] / (4 * r) - 1) < 0.01

# ---------- loop that is not square: relays with spread and imprint ----------
n_relay, spread, imprint = 2000, 0.2, 0.2
half_width = Vc * np.exp(spread * norm.ppf((np.arange(n_relay) + 0.5) / n_relay))
assert half_width.max() + imprint < Vm
grid = np.linspace(-Vm, Vm, 20001)
middle = (grid[1:] + grid[:-1]) / 2


def branch(thresholds):
    count = np.searchsorted(np.sort(thresholds), grid, side="right")
    return Qr * (2 * count / n_relay - 1)


q_up = branch(imprint + half_width)
q_down = branch(imprint - half_width)
work_up = np.sum(middle * np.diff(q_up))
work_down = -np.sum(middle * np.diff(q_down))
loop_area = work_up + work_down
crossing = (grid[np.searchsorted(q_up, 0)] - grid[np.searchsorted(q_down, 0)]) / 2
mean_width = half_width.mean()
assert abs(work_up / (2 * Qr * (mean_width + imprint)) - 1) < 1e-3
assert abs(work_down / (2 * Qr * (mean_width - imprint)) - 1) < 1e-3
assert abs(loop_area / (4 * Qr * mean_width) - 1) < 1e-3
assert loop_area > 1.01 * 4 * Qr * crossing

# ---------- thermal activation: where rate independence ends ----------
retention = 10 * const.year
k0 = 1 / (2 * retention)
reference_rate = 4 * Vm / 1e-6
a = brentq(lambda z: z * Vc - np.log(z * reference_rate / k0) + np.euler_gamma,
           5, 200)


def thermal_loss(period):
    """Loop loss from the two-state rate equation with rates k0 exp(+-a V)."""
    s = 4 * Vm / period
    dv = grid[1] - grid[0]
    equilibrium = np.tanh(a * grid)
    z = 2 * k0 * np.cosh(a * middle) * dv / s
    decay = np.exp(-z)
    average = -np.expm1(-z) / z
    m = equilibrium[0]
    total = 0.0
    for j in range(len(middle)):
        new = (equilibrium[j + 1] + (m - equilibrium[j]) * decay[j]
               - (equilibrium[j + 1] - equilibrium[j]) * average[j])
        total += middle[j] * (new - m)
        m = new
    return 2 * Qr * total


thermal_periods = [1e-6, 1e-3, 1.0]
thermal = [thermal_loss(p) for p in thermal_periods]
for p, w in zip(thermal_periods, thermal):
    predicted = 4 * Qr * (np.log(a * 4 * Vm / p / k0) - np.euler_gamma) / a
    assert abs(w / predicted - 1) < 0.003
thermal_retention = thermal_loss(retention)
very_slow = 1e5 * retention
thermal_very_slow = thermal_loss(very_slow)
slow_formula = Qr * np.pi * (4 * Vm / very_slow) / (2 * k0)
assert abs(thermal_very_slow / slow_formula - 1) < 0.02

# ---------- other neglected effects, rough inputs ----------
leak_density = 1e-2         # A/m2 at peak voltage, equal to 1e-6 A/cm2
breakdown_field = 4e8       # V/m
heat_capacity = 2.7e6       # J/(m3 K)
conductivity = 1.0          # W/(m K)
temperature = 300.0
leak_power = leak_density * area / Vm * np.mean(middle**2)
leak_equal_time = floor / leak_power
heating = floor / (area * thickness * heat_capacity)
cooling_time = thickness**2 * heat_capacity / conductivity
unit_charge = 2 * a * const.k * temperature / const.e

# ---------- printed numbers ----------
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"cell area: {area*1e12:.2f} um2")
print(f"remanent polarization: {Pr*100:.0f} uC/cm2")
print(f"coercive field: {Ec/1e8:.1f} MV/cm")
print(f"relative permittivity: {eps_r:.0f}")
print(f"series resistance: {R/1e3:.0f} kohm")
print(f"peak drive voltage: {Vm:.1f} V")
print(f"remanent charge Qr: {Qr/1e-15:.2f} fC")
print(f"coercive voltage Vc: {Vc:.2f} V")
print(f"linear capacitance C: {C/1e-15:.3f} fF")
print(f"time constant RC: {tau*1e12:.2f} ps")
print(f"floor 4 Qr Vc per cycle: {floor/FJ:.2f} fJ")
print(f"floor per volume 4 Pr Ec: {4*Pr*Ec/1e6:.1f} J/cm3")
for p, w in zip(periods, works):
    print(f"T={p*1e9:.0f} ns: simulated supply work {w/FJ:.3f} fJ")
    print(f"T={p*1e9:.0f} ns: resistor loss formula {resistor_loss(p)/FJ:.3f} fJ")
print(f"T=1 us: leading resistor loss {leading_resistor_loss(1e-6)/FJ:.3f} fJ")
print(f"T=1 ms: resistor loss formula {resistor_loss(1e-3)/FJ:.3f} fJ")
print(f"simulated work extrapolated to infinite T: {extrapolated/FJ:.2f} fJ")
print(f"linear capacitor, T=100 ns, simulated: {linear_sim/FJ:.4f} fJ")
print(f"linear capacitor, T=100 ns, formula: {linear_loss(1e-7)/FJ:.4f} fJ")
print(f"linear capacitor, T=1 us, formula: {linear_loss(1e-6)/FJ:.5f} fJ")
print(f"abrupt drive, simulated: {abrupt_sim/FJ:.2f} fJ")
print(f"abrupt drive, linear part 4 C Vm^2: {4*C*Vm**2/FJ:.2f} fJ")
print(f"largest saving by slow drive, fixed square loop: {(abrupt_formula-floor)/FJ:.2f} fJ")
for r, d, g in zip(rates, double, single):
    print(f"ramp {r:.0e}: double-well loss {d[0]:.4f}, peak speed at solver steps {d[1]:.4f} (no unit)")
    print(f"ramp {r:.0e}: single-well loss {g[0]:.3e} (no unit)")
print(f"relays: log-width spread {spread:.2f} (no unit), imprint {imprint:.2f} V")
print(f"relays: mean half-width {mean_width:.4f} V, crossing {crossing:.4f} V")
print(f"relays: work of up reversal {work_up/FJ:.2f} fJ")
print(f"relays: work of down reversal {work_down/FJ:.2f} fJ")
print(f"relays: loop area {loop_area/FJ:.2f} fJ")
print(f"thermal model: retention time {retention/const.year:.0f} years")
print(f"thermal model: a = {a:.2f} 1/V")
print(f"thermal model: charge moved per unit at 300 K {unit_charge:.2f} e")
print(f"thermal model: Vc drop per decade of T {np.log(10)/a*1e3:.1f} mV")
for p, w in zip(thermal_periods, thermal):
    print(f"thermal model: T={p:.0e} s, loop loss {w/FJ:.2f} fJ")
print(f"thermal model: T=retention, loop loss {thermal_retention/FJ:.2f} fJ")
print(f"thermal model: T=1e5 retention, loss {thermal_very_slow/FJ:.5f} fJ")
print(f"leakage density at peak (rough): {leak_density*1e-4:.0e} A/cm2")
print(f"leakage loss at T=1 s: {leak_power/FJ:.3f} fJ")
print(f"cycle time where leakage equals floor: {leak_equal_time:.0f} s")
print(f"peak field {Vm/thickness/1e8:.1f}, rough breakdown {breakdown_field/1e8:.1f} MV/cm")
print(f"heating per cycle if no heat escaped: {heating:.1f} K")
print(f"heat diffusion time across film: {cooling_time*1e9:.2f} ns")
print("success")
```

It prints:

```
film thickness: 10 nm
cell area: 0.10 um2
remanent polarization: 20 uC/cm2
coercive field: 1.0 MV/cm
relative permittivity: 30
series resistance: 10 kohm
peak drive voltage: 2.5 V
remanent charge Qr: 20.00 fC
coercive voltage Vc: 1.00 V
linear capacitance C: 2.656 fF
time constant RC: 26.56 ps
floor 4 Qr Vc per cycle: 80.00 fJ
floor per volume 4 Pr Ec: 80.0 J/cm3
T=10 ns: simulated supply work 130.588 fJ
T=10 ns: resistor loss formula 50.588 fJ
T=100 ns: simulated supply work 95.370 fJ
T=100 ns: resistor loss formula 15.370 fJ
T=1000 ns: simulated supply work 84.799 fJ
T=1000 ns: resistor loss formula 4.799 fJ
T=1 us: leading resistor loss 4.770 fJ
T=1 ms: resistor loss formula 0.151 fJ
simulated work extrapolated to infinite T: 80.00 fJ
linear capacitor, T=100 ns, simulated: 0.0705 fJ
linear capacitor, T=100 ns, formula: 0.0705 fJ
linear capacitor, T=1 us, formula: 0.00705 fJ
abrupt drive, simulated: 266.41 fJ
abrupt drive, linear part 4 C Vm^2: 66.41 fJ
largest saving by slow drive, fixed square loop: 186.41 fJ
ramp 1e-03: double-well loss 1.5675, peak speed at solver steps 0.7893 (no unit)
ramp 1e-03: single-well loss 3.997e-03 (no unit)
ramp 1e-05: double-well loss 1.5031, peak speed at solver steps 0.7703 (no unit)
ramp 1e-05: single-well loss 4.000e-05 (no unit)
relays: log-width spread 0.20 (no unit), imprint 0.20 V
relays: mean half-width 1.0202 V, crossing 1.0000 V
relays: work of up reversal 48.81 fJ
relays: work of down reversal 32.81 fJ
relays: loop area 81.61 fJ
thermal model: retention time 10 years
thermal model: a = 39.48 1/V
thermal model: charge moved per unit at 300 K 2.04 e
thermal model: Vc drop per decade of T 58.3 mV
thermal model: T=1e-06 s, loop loss 80.00 fJ
thermal model: T=1e-03 s, loop loss 66.00 fJ
thermal model: T=1e+00 s, loop loss 52.00 fJ
thermal model: T=retention, loop loss 12.35 fJ
thermal model: T=1e5 retention, loss 0.00628 fJ
leakage density at peak (rough): 1e-06 A/cm2
leakage loss at T=1 s: 0.833 fJ
cycle time where leakage equals floor: 96 s
peak field 2.5, rough breakdown 4.0 MV/cm
heating per cycle if no heat escaped: 29.6 K
heat diffusion time across film: 0.27 ns
success
```
